# Partial-wave transport cross-section of an impurity

## Result

Let electrons of wavenumber $k$ and speed $v=\hbar k/m$ scatter elastically from a central potential with phase shifts $\delta_l(k)$. The transport cross-section is

$$\sigma_{\rm tr}\equiv\int(1-\cos\theta)\,\frac{d\sigma}{d\Omega}\,d\Omega=\frac{4\pi}{k^2}\sum_{l=0}^{\infty}(l+1)\sin^2(\delta_l-\delta_{l+1}),$$

and $N$ impurities per volume relax the current-carrying part of the distribution at the rate

$$\frac1\tau=N\,v\,\sigma_{\rm tr}.$$

In a degenerate electron gas of density $n$ at zero temperature, the impurities produce the resistivity

$$\rho=\frac{m}{ne^2\tau}=\frac{\hbar k_F}{e^2}\,\frac{N}{n}\,\sigma_{\rm tr}(k_F).$$

## Premises and conventions

1. The band is isotropic and parabolic, $\varepsilon=\hbar^2k^2/2m$, with two spin directions. The electron charge is $-e$.
2. Each impurity is static and acts through a spin-independent central potential $V(r)$ that vanishes beyond a radius $a$.
3. The impurities are dilute and randomly placed. Their scattering rates add, and interference between waves from different impurities is left out. There are no other scatterers.
4. The occupation $f$ obeys the Boltzmann equation in a uniform, steady electric field $\mathbf F$, to first order in $\mathbf F$.
5. The sum $\sum_l(2l+1)\sin^2\delta_l$ converges.
6. $j_l$ and $y_l$ are spherical Bessel functions with $j_0(x)=\sin x/x$ and $y_0(x)=-\cos x/x$. Outside the potential the radial function is $R_l=\cos\delta_l\,j_l(kr)-\sin\delta_l\,y_l(kr)$, which tends to $\sin(kr-l\pi/2+\delta_l)/(kr)$ at large $r$.

## Proof

### 1. The relaxation rate

An electron moving along the unit vector $\mathbf n$ is scattered into $d\Omega'$ around $\mathbf n'$ at the rate $Nv\,(d\sigma/d\Omega)\,d\Omega'$. The cross-section depends on the angle between $\mathbf n$ and $\mathbf n'$ and on the conserved energy, so the reverse process has the same rate. The Pauli factors then combine as

$$f'(1-f)-f(1-f')=f'-f,$$

and the collision term is

$$C[f](\mathbf n)=Nv\int\frac{d\sigma}{d\Omega}\,\bigl[f(\mathbf n')-f(\mathbf n)\bigr]\,d\Omega'.$$

It vanishes for the equilibrium function $f_0(\varepsilon)$. With $f=f_0+f_1$, the first-order equation is

$$-e\,v\,\mathbf F\cdot\mathbf n\,\frac{\partial f_0}{\partial\varepsilon}=C[f_1].$$

Try $f_1=B(\varepsilon)\,\mathbf F\cdot\mathbf n$. Write $\mathbf n'=\mathbf n\cos\theta+\mathbf n_\perp\sin\theta$, where $\mathbf n_\perp$ is a unit vector normal to $\mathbf n$. Integration over the azimuth removes $\mathbf n_\perp$, which leaves

$$C[f_1]=-f_1\,Nv\int(1-\cos\theta)\frac{d\sigma}{d\Omega}\,d\Omega=-\frac{f_1}{\tau}.$$

So $f_1$ is an eigenfunction of the collision term, and $f_1=e\tau v\,\mathbf F\cdot\mathbf n\,\partial f_0/\partial\varepsilon$ solves the equation. The relaxation time is thus derived from the premises. It belongs to the part of $f$ proportional to $\mathbf F\cdot\mathbf n$.

### 2. The scattering amplitude

The plane wave along $z$ is $\sum_l(2l+1)i^l j_l(kr)P_l(\cos\theta)$. Take the scattering state

$$\psi=\sum_l(2l+1)\,i^l e^{i\delta_l}R_l(r)P_l(\cos\theta).$$

At large $r$ the factor $e^{i\delta_l}$ makes its incoming spherical waves equal to those of the plane wave. The outgoing waves differ by $\mathcal A(\theta)\,e^{ikr}/r$, with

$$\mathcal A=\sum_l(2l+1)\frac{e^{2i\delta_l}-1}{2ik}P_l=\frac1k\sum_l(2l+1)\,a_lP_l,\qquad a_l=e^{i\delta_l}\sin\delta_l,$$

where $i^le^{-il\pi/2}=1$ was used. The differential cross-section is $d\sigma/d\Omega=|\mathcal A|^2$.

### 3. The angular integrals

By premise 5 the series for $\mathcal A$ converges in the mean-square sense on the sphere, so $|\mathcal A|^2$ and $|\mathcal A|^2\cos\theta$ may be integrated term by term. Put $x=\cos\theta$. Orthogonality, $\int_{-1}^1P_lP_{l'}\,dx=2\delta_{ll'}/(2l+1)$ with $\delta_{ll'}$ the Kronecker symbol, gives the total cross-section

$$\sigma_{\rm tot}=\frac{4\pi}{k^2}\sum_l(2l+1)\sin^2\delta_l.$$

The recurrence $(2l+1)xP_l=(l+1)P_{l+1}+lP_{l-1}$ shows that $x$ couples neighbouring $l$:

$$\int_{-1}^{1}xP_lP_{l+1}\,dx=\frac{2(l+1)}{(2l+1)(2l+3)}.$$

The factors $(2l+1)(2l+3)$ cancel against those of the amplitude, and

$$\int|\mathcal A|^2\cos\theta\,d\Omega=\frac{4\pi}{k^2}\sum_l(l+1)\,2\,{\rm Re}(a_la_{l+1}^*).$$

### 4. Collecting the terms

Since $2l+1=(l+1)+l$, a shift of the index in the second part gives

$$\sum_{l\ge0}(2l+1)|a_l|^2=\sum_{l\ge0}(l+1)\bigl(|a_l|^2+|a_{l+1}|^2\bigr).$$

All terms are non-negative and the sum converges, so this rearrangement is allowed. Subtracting the cosine integral leaves

$$\sigma_{\rm tr}=\frac{4\pi}{k^2}\sum_l(l+1)\,|a_l-a_{l+1}|^2.$$

Finally $a_l-a_{l+1}=(e^{2i\delta_l}-e^{2i\delta_{l+1}})/2i$ has modulus $|\sin(\delta_l-\delta_{l+1})|$. This proves the formula for $\sigma_{\rm tr}$.

Two consequences follow. If $\delta_0$ is the one nonzero phase, $\sigma_{\rm tr}=\sigma_{\rm tot}$. If neighbouring phases are equal modulo $\pi$, their term vanishes, however large each phase is.

### 5. The resistivity

The current density is $-e$ times the sum of $v\mathbf n f_1$ over states. The angular average of $\mathbf n(\mathbf n\cdot\mathbf F)$ is $\mathbf F/3$, and at zero temperature $-\partial f_0/\partial\varepsilon$ is a delta function at the Fermi energy. With the density of states $D=mk_F/(\pi^2\hbar^2)$ for both spins, the conductivity is

$$\frac{e^2\tau v_F^2D}{3}=\frac{e^2\tau}{m}\,\frac{k_F^3}{3\pi^2}=\frac{ne^2\tau}{m}.$$

Its inverse, with $1/\tau=N(\hbar k_F/m)\sigma_{\rm tr}$, is the stated $\rho$.

## Phase shifts of a square well

Let $V=-V_0$ for $r<a$ and zero outside, with $V_0>0$. Define $x=ka$ and $X=\sqrt{x^2+2mV_0a^2/\hbar^2}$. The regular solution inside is proportional to $j_l(Xr/a)$. Equating logarithmic derivatives at $r=a$ and using $zj_l'(z)=l\,j_l(z)-z\,j_{l+1}(z)$, with the same relation for $y_l$, cancels the terms in $l$ and gives

$$\tan\delta_l=\frac{X\,j_l(x)\,j_{l+1}(X)-x\,j_{l+1}(x)\,j_l(X)}{X\,y_l(x)\,j_{l+1}(X)-x\,y_{l+1}(x)\,j_l(X)}.$$

To fix the branch, let $\delta_l$ grow continuously from zero with $V_0$. Compare $w=rR_l$ for depths $V_0$ and $V_0+dV_0$. The radial equations give

$$(w_1w_2'-w_2w_1')'=-\frac{2m\,dV_0}{\hbar^2}\,w_1w_2\quad(r<a),$$

and zero on the right for $r>a$. The bracket vanishes at $r=0$ and equals $-d\delta_l/k$ at large $r$. Hence

$$\frac{d\delta_l}{dV_0}=\frac{2mk}{\hbar^2}\int_0^aR_l^2\,r^2\,dr>0,$$

so every phase of the well is positive on this branch.

## Illustration: zinc in copper as a square well

The numbers below belong to a model of a zinc atom on a copper site. The host is an electron gas with an assumed density $n=$ 8 × 10²² cm⁻³, an assumed mass equal to the free-electron mass, and an assumed one electron per atom. The well radius is assumed to be that of a sphere of volume $1/n$. Then $k_F=(3\pi^2n)^{1/3}=$ 13.3 nm⁻¹, $a=$ 0.144 nm and $k_Fa=$ 1.92.

The impurity is assumed to carry an excess ionic charge of $Z=$ 1 elementary charge, screened by the electrons. For a non-interacting degenerate gas at zero temperature, the Friedel sum rule then requires

$$\frac2\pi\sum_l(2l+1)\,\delta_l(k_F)=Z.$$

This condition fixes $V_0$. All phases are positive and their weighted sum is $\pi/2$, so each lies below $\pi/2$ and is the principal arctangent. Phases with $l>6$ are set to zero. At the depth found, the terms $l=7$ to $10$ would add 4 × 10⁻⁹ to the left side.

The smallest root is $V_0=$ 4.00 eV, with these leading phases:

| $l$ | $\delta_l$ (rad) | $(l+1)\sin^2(\delta_l-\delta_{l+1})$ |
|---|---|---|
| 0 | 0.614 | 0.115 |
| 1 | 0.269 | 0.114 |
| 2 | 0.0278 | 0.00205 |

The sum over $l=0$ to $6$ is 0.231, and therefore

$$\sigma_{\rm tr}=\frac{4\pi}{k_F^2}\sum_{l=0}^{6}(l+1)\sin^2(\delta_l-\delta_{l+1})$$

equals 0.0163 nm². The total cross-section is 0.0387 nm². The ratio $\sigma_{\rm tr}/\sigma_{\rm tot}=$ 0.421 is below one, so the mean of $\cos\theta$ is positive and the well scatters preferentially forward in this sense.

For an impurity fraction of 1 percent of the sites, $N=$ 8.00 × 10²⁰ cm⁻³. To first order in $N$, the host values of $n$ and $k_F$ are kept. With $v_F=$ 1.54 × 10⁶ m/s, the rate is $1/\tau=$ 2.01 × 10¹³ s⁻¹, or $\tau=$ 49.6 fs. The model's impurity resistivity is

$\rho=$ **8.94 × 10⁻⁹ Ω m**.